# Lowest-band effective mass in a one-dimensional local periodic potential: test program

```python
"""
Result under test: for H = -(hbar^2/2m) d^2/dx^2 + V(x), V real, local, period a,
the bottom of the lowest band has m*/m = <u^2><1/u^2> >= 1, where u is the
nodeless k = 0 state and <> is the mean over a cell. For all k in the zone
  (hbar^2/(m* a^2)) (1 - cos ka) <= E(k) - E0 <= hbar^2 k^2 / (2 m*).
Symbols: q = k a/pi (zone edge q = 1), x in units of a, energies in units of
E_R = pi^2 hbar^2/(2 m a^2), so a free particle has E = q^2.
A potential is a dict {j: V_j}, j >= 0, of Fourier coefficients of exp(2 pi i j x).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq


def hamiltonian(q, potential, n_max=16, nonlocal_part=None):
    n = np.arange(-n_max, n_max + 1)
    p = q + 2.0 * n
    diagonal = p**2
    if nonlocal_part is not None:
        diagonal = diagonal + nonlocal_part(p)
    H = np.diag(diagonal).astype(complex)
    for j, v in potential.items():
        if j == 0:
            H += v * np.eye(len(n))
        else:
            H += v * np.eye(len(n), k=-j) + np.conj(v) * np.eye(len(n), k=j)
    return H


def level(q, potential, band=0, **options):
    return np.linalg.eigvalsh(hamiltonian(q, potential, **options))[band]


def even_curvature(energy, h):
    """Coefficient of q^2 of an even function, fourth-order differences."""
    return (-2*energy(2*h) + 32*energy(h) - 30*energy(0.0)) / (24*h**2)


def inverse_mass(potential, band=0, **options):
    return even_curvature(lambda q: level(q, potential, band, **options), 0.02)


def ground_state(potential, n_max=16, mesh=256, **options):
    """E0, u and du/dx on a uniform mesh, with <u^2> = 1 and u real."""
    E, C = np.linalg.eigh(hamiltonian(0.0, potential, n_max, **options))
    c = C[:, 0] * np.exp(-1j * np.angle(C[n_max, 0]))
    n = np.arange(-n_max, n_max + 1)
    x = np.arange(mesh) / mesh
    waves = np.exp(2j * np.pi * np.outer(x, n))
    u = waves @ c
    assert np.max(np.abs(u.imag)) < 1e-9
    return E[0], u.real, (waves @ (2j * np.pi * n * c)).real


def mass_formula(potential, **options):
    u = ground_state(potential, **options)[1]
    return np.mean(u**2) * np.mean(1 / u**2)


def sin2_lattice(depth):
    return {0: depth / 2, 1: -depth / 4}


# --- Asymmetric random potentials: nodeless u, mass, bounds, identity, trial ---
rng = np.random.default_rng(7)
worst_mass_error = 0.0
for trial in range(6):
    pot = {j: rng.normal() + 1j * rng.normal() for j in (1, 2, 3)}
    E0, u, du = ground_state(pot)
    assert u.min() > 0
    ratio = np.mean(u**2) * np.mean(1 / u**2)
    error = abs(ratio * inverse_mass(pot) - 1)
    worst_mass_error = max(worst_mass_error, error)
    assert error < 1e-5 and ratio > 1
    for q in np.linspace(0.05, 1.0, 20):
        rise = level(q, pot) - E0
        assert rise <= q**2 / ratio + 1e-9
        assert rise >= 4*np.sin(np.pi*q/2)**2 / (np.pi**2 * ratio) - 1e-9

    # Factorization identity on a random Bloch function that is no eigenstate
    q, n_max, mesh = 0.37, 16, 256
    n = np.arange(-n_max, n_max + 1)
    x = np.arange(mesh) / mesh
    c = np.where(abs(n) <= 3, rng.normal(size=n.size)
                 + 1j * rng.normal(size=n.size), 0)
    waves = np.exp(1j * np.pi * np.outer(x, q + 2*n))
    psi, dpsi = waves @ c, waves @ (1j * np.pi * (q + 2*n) * c)
    dphi = (dpsi * u - psi * du) / u**2
    direct = np.vdot(c, hamiltonian(q, pot) @ c).real - E0*np.vdot(c, c).real
    factored = np.mean(u**2 * abs(dphi)**2) / np.pi**2
    assert abs(direct / factored - 1) < 1e-7

    # Energy of the trial state u*exp(i k a theta), from its plane-wave content
    weight = 1 / u**2 / np.mean(1 / u**2) - 1
    freq = np.fft.fftfreq(mesh, 1 / mesh)
    F = np.fft.fft(weight)
    F[0] = 0
    freq_safe = np.where(freq == 0, 1, freq)
    theta_minus_x = np.fft.ifft(F / (2j * np.pi * freq_safe)).real
    chi = np.fft.fft(u * np.exp(1j * np.pi * q * theta_minus_x)) / mesh
    wide = 40
    b = chi[np.arange(-wide, wide + 1) % mesh]
    trial_energy = (np.vdot(b, hamiltonian(q, pot, wide) @ b)
                    / np.vdot(b, b)).real
    assert abs(trial_energy - E0 - q**2 / ratio) < 1e-6

# --- Square barriers: dispersion relation against the explicit u ---
# Here a = 1 and energies are in hbar^2/(2 m a^2), so a free particle has k^2.
well, barrier, height = 0.6, 0.4, 30.0


def cos_ka(E):
    al, be = np.sqrt(E), np.sqrt(height - E)
    return (np.cos(al*well) * np.cosh(be*barrier) + (be**2 - al**2)
            / (2*al*be) * np.sin(al*well) * np.sinh(be*barrier))


def kp_energy(k):
    return brentq(lambda E: cos_ka(E) - np.cos(k), 1e-6,
                  (np.pi/well)**2, xtol=1e-13)


E_kp = kp_energy(0.0)
al, be = np.sqrt(E_kp), np.sqrt(height - E_kp)
join = np.cos(al*well/2) / np.cosh(be*barrier/2)


def kp_mean(power):
    inside = quad(lambda s: np.cos(al*s)**power, -well/2, well/2)[0]
    under = quad(lambda s: (join*np.cosh(be*s))**power,
                 -barrier/2, barrier/2)[0]
    return inside + under


kp_formula = kp_mean(2) * kp_mean(-2)
kp_curvature = 1 / even_curvature(kp_energy, 0.05)
assert abs(kp_formula / kp_curvature - 1) < 1e-5

# --- Weak lattice: second-order result ---
weak = 0.1
assert abs((mass_formula(sin2_lattice(weak)) - 1) / (weak**2/32) - 1) < 1e-2

# --- Nonlocal attraction: nodeless ground state, yet lighter than m ---
W0, s2 = 2.0, 0.5


def gaussian_kernel(p):
    return -W0 * np.exp(-s2 * p**2)


nl_pot = sin2_lattice(1.0)
nl_u = ground_state(nl_pot, nonlocal_part=gaussian_kernel)[1]
nl_mass = 1 / inverse_mass(nl_pot, nonlocal_part=gaussian_kernel)
nl_product = np.mean(nl_u**2) * np.mean(1 / nl_u**2)
assert nl_u.min() > 0 and 0 < nl_mass < 1 < nl_product

# --- Worked example: mercury atom in an optical lattice (rough round values) ---
m = 200 * sc.atomic_mass
wavelength = 360e-9
a = wavelength / 2
depth_kHz = 40.0
E_R = (np.pi * sc.hbar / a)**2 / (2 * m)
kHz = E_R / sc.h / 1e3                     # one E_R expressed as E/h in kHz
depth = depth_kHz / kHz
lattice = sin2_lattice(depth)
E0, u, _ = ground_state(lattice)
mean_u2, mean_inv = np.mean(u**2), np.mean(1 / u**2)
ratio = mean_u2 * mean_inv
from_curvature = 1 / inverse_mass(lattice)
assert u.min() > 0 and abs(ratio / from_curvature - 1) < 1e-5

# Perturbation sum over the higher k = 0 states
E, C = np.linalg.eigh(hamiltonian(0.0, lattice))
p_n0 = C.conj().T @ (2.0 * np.arange(-16, 17) * C[:, 0])
terms = 4 * abs(p_n0[1:])**2 / (E[1:] - E[0])
assert abs((1 - terms.sum()) * ratio - 1) < 1e-8

third_band = 1 / inverse_mass(lattice, band=2)
assert 0 < third_band < 1

coarse = mass_formula(lattice, n_max=8, mesh=64)
fine = mass_formula(lattice, n_max=16, mesh=128)
assert abs(coarse - fine) < 1e-6

# Thermal average of the inverse mass over the lowest band, Boltzmann weights
T = 20e-9
kT = sc.k * T / E_R
N = 200
dq = 2 / N
band = np.array([level(-1 + j*dq, lattice) for j in range(N)])


def shifted(j):
    return np.roll(band, -j)


slope = (8*(shifted(1) - shifted(-1)) - (shifted(2) - shifted(-2))) / (12*dq)
second = (16*(shifted(1) + shifted(-1)) - (shifted(2) + shifted(-2))
          - 30*band) / (12*dq**2)
boltzmann = np.exp(-(band - E0) / kT)
boltzmann /= boltzmann.sum()
thermal_inverse = np.sum(boltzmann * second) / 2
assert abs(np.sum(boltzmann*slope**2) / kT / 2 / thermal_inverse - 1) < 1e-4

width = level(1.0, lattice) - E0
gap = level(1.0, lattice, 1) - level(1.0, lattice, 0)
gravity_Hz = m * sc.g * a / sc.h
weaker = mass_formula(sin2_lattice(0.95 * depth))
scattering_length, density = 5e-9, 1e18
mean_field_Hz = (4*np.pi*sc.hbar**2*scattering_length*density/m
                 * np.mean(u**4) / mean_u2**2 / sc.h)

print("TESTS")
print(f"random potentials, worst relative mass error: {worst_mass_error:.1e}")
print(f"square barriers: well {well} a, barrier {barrier} a, "
      f"height {height} hbar^2/(2 m a^2)")
print(f"  m*/m from u: {kp_formula:.6f}, from dispersion: {kp_curvature:.6f}")
print(f"nonlocal case: W0 = {W0} E_R, s^2 = {s2} (a/pi)^2, lattice 1 E_R")
print("  (adds -W0 exp(-s^2 k^2) to the kinetic energy)")
print(f"  true m*/m: {nl_mass:.4f}, <u^2><1/u^2>: {nl_product:.4f}")
print("EXAMPLE: Hg atom, V = V0 sin^2(pi x/a), energies as E/h")
print(f"mass m: {m/sc.atomic_mass:.0f} u = {m:.4e} kg")
print(f"light wavelength: {wavelength*1e9:.0f} nm, period a: {a*1e9:.0f} nm")
print(f"recoil energy E_R: {kHz:.4f} kHz")
print(f"depth V0: {depth_kHz:.1f} kHz = {depth:.4f} E_R")
print(f"ground energy E0: {E0*kHz:.4f} kHz")
print(f"u at well centre: {u[0]:.5f}, at barrier top: {u[128]:.5f}")
print(f"<u^2>: {mean_u2:.6f}, <1/u^2>: {mean_inv:.6f}")
print(f"m*/m from u: {ratio:.6f}, from curvature: {from_curvature:.6f}")
print(f"effective mass m*: {ratio*m/sc.atomic_mass:.1f} u")
print(f"perturbation sum: {terms.sum():.6f}, 1/(1-sum): {1/(1-terms.sum()):.6f}")
print(f"shift of m*/m, 17 waves/64 points to 33/128: {abs(fine-coarse):.1e}")
print("rise E(k)-E0 in kHz: lower bound, computed, upper bound")
for q in (0.25, 0.5, 1.0):
    low = 4*np.sin(np.pi*q/2)**2 / (np.pi**2 * ratio)
    rise = level(q, lattice) - E0
    assert low <= rise <= q**2 / ratio
    print(f"  k = {q:.2f} pi/a: {low*kHz:.4f}, {rise*kHz:.4f}, "
          f"{q**2/ratio*kHz:.4f}")
print(f"third band at k = 0, m*/m: {third_band:.4f}")
print("depth scan: V0 in kHz, m*/m from u, from curvature")
for d in (10.0, 20.0, 80.0):
    pot = sin2_lattice(d / kHz)
    by_u, by_E = mass_formula(pot), 1 / inverse_mass(pot)
    assert abs(by_u / by_E - 1) < 1e-5
    print(f"  {d:.0f}: {by_u:.4f}, {by_E:.4f}")
print("NEGLECTED EFFECTS")
print(f"band width: {width*kHz*1e3:.1f} Hz, gap at zone edge: {gap*kHz:.3f} kHz")
print(f"gravity per period, vertical lattice: {gravity_Hz:.1f} Hz")
print(f"gravity per period, 1 mrad tilt: {gravity_Hz*np.sin(1e-3):.3f} Hz")
print(f"m*/m at 5% smaller depth: {weaker:.4f} ({100*(weaker/ratio-1):.2f} %)")
print(f"temperature {T*1e9:.0f} nK: kT/h = {kT*kHz*1e3:.1f} Hz")
print(f"  classical thermal mean of 1/mass over its k = 0 value: "
      f"{thermal_inverse*ratio:.4f}")
print(f"assumed scattering length {scattering_length*1e9:.0f} nm, "
      f"density {density*1e-6:.0e} cm^-3")
print(f"  mean-field shift for a condensate: {mean_field_Hz:.2f} Hz")
print("all good")
```

Running it gives:

```
TESTS
random potentials, worst relative mass error: 9.2e-08
square barriers: well 0.6 a, barrier 0.4 a, height 30.0 hbar^2/(2 m a^2)
  m*/m from u: 1.395651, from dispersion: 1.395651
nonlocal case: W0 = 2.0 E_R, s^2 = 0.5 (a/pi)^2, lattice 1 E_R
  (adds -W0 exp(-s^2 k^2) to the kinetic energy)
  true m*/m: 0.5048, <u^2><1/u^2>: 1.0153
EXAMPLE: Hg atom, V = V0 sin^2(pi x/a), energies as E/h
mass m: 200 u = 3.3211e-25 kg
light wavelength: 360 nm, period a: 180 nm
recoil energy E_R: 7.6974 kHz
depth V0: 40.0 kHz = 5.1966 E_R
ground energy E0: 14.3859 kHz
u at well centre: 1.49272, at barrier top: 0.44669
<u^2>: 1.000000, <1/u^2>: 1.941441
m*/m from u: 1.941441, from curvature: 1.941441
effective mass m*: 388.3 u
perturbation sum: 0.484919, 1/(1-sum): 1.941441
shift of m*/m, 17 waves/64 points to 33/128: 7.3e-15
rise E(k)-E0 in kHz: lower bound, computed, upper bound
  k = 0.25 pi/a: 0.2353, 0.2407, 0.2478
  k = 0.50 pi/a: 0.8034, 0.8723, 0.9912
  k = 1.00 pi/a: 1.6069, 1.9311, 3.9648
third band at k = 0, m*/m: 0.0489
depth scan: V0 in kHz, m*/m from u, from curvature
  10: 1.0531, 1.0531
  20: 1.2169, 1.2169
  80: 6.0276, 6.0276
NEGLECTED EFFECTS
band width: 1931.1 Hz, gap at zone edge: 19.490 kHz
gravity per period, vertical lattice: 884.7 Hz
gravity per period, 1 mrad tilt: 0.885 Hz
m*/m at 5% smaller depth: 1.8409 (-5.18 %)
temperature 20 nK: kT/h = 416.7 Hz
  classical thermal mean of 1/mass over its k = 0 value: 0.7971
assumed scattering length 5 nm, density 1e+12 cm^-3
  mean-field shift for a condensate: 4.81 Hz
all good
```
